# Ground states and layer degeneracy of the nearest-neighbour fcc ordering model

## Four atoms on a tetrahedron

Put four atoms on the corners of a regular tetrahedron. Each is of kind A, written $s=+1$, or of kind B, written $s=-1$. Let each of the six edges contribute an energy $Js_is_j$ with $J>0$, so that unlike neighbours are favoured. With $M=s_1+s_2+s_3+s_4$, squaring gives

$$M^2=\sum_i s_i^2+2\sum_{i<j}s_is_j=4+2\sum_{i<j}s_is_j ,$$

because $s_i^2=1$. Hence

$$\sum_{i<j}s_is_j=\frac{M^2-4}{2}. \tag{1}$$

The sum is $-2$ for two A and two B, $0$ for three atoms of one kind and one of the other, and $6$ for four equal atoms. It cannot reach $-6$: three mutual neighbours cannot all be unlike when there are only two kinds. This frustration leaves a choice of which edges stay like, and in the crystal that choice becomes a degeneracy.

## The crystal and the claim

Take the fcc sites to be the integer triples $(x,y,z)$ with $x+y+z$ even, in units of half the cubic lattice constant. A site has twelve nearest neighbours, at $(\pm1,\pm1,0)$ and the permutations. The energy is

$$H=J\sum_{\rm nn}s\,s'-h\sum s,\qquad J>0, \tag{2}$$

where each bond is counted once and $h$ is a field that favours A when positive. The box is periodic with $L$ planes along each axis, $L\ge4$ and even, so it holds $N=L^3/2$ sites. Let $m$ be the mean of $s$; the fraction of A is $x_A=(1+m)/2$.

The pair energy per site, $e=(J/N)\sum_{\rm nn}ss'$, satisfies

$$e\ge-2J\ \text{ at } m=0,\qquad e\ge0\ \text{ at } m=\pm\tfrac12. \tag{3}$$

The ordered structures L1$_0$ (composition AB, pure planes alternating along a cubic axis) and L1$_2$ (A$_3$B or AB$_3$, the minority atom on one of the four simple cubic sublattices) attain these bounds. They are not alone. The numbers of states that attain them are

$$W_{\rm L1_0}=3\cdot2^{L}-6,\qquad W_{\rm L1_2}=3\cdot2^{L/2+1}-8, \tag{4}$$

the second for one sign of $m$. Growth as $2^L$, with $L$ the number of (001) planes, thus belongs to L1$_0$. For L1$_2$ it is $2^{L/2}$, since only every second plane can be shifted.

## First derivation: tetrahedra

**The bounds.** Each unit cube of the integer grid has four corners with even coordinate sum. They form a tetrahedron of mutual nearest neighbours, whose edges are diagonals of the cube's six faces. There are $L^3=2N$ cubes. A bond is the diagonal of one face, which two cubes share, so it lies in two tetrahedra. A site is a corner of eight cubes, so it lies in eight. Giving each tetrahedron half of each bond and one eighth of each site, and using (1),

$$H=\sum_t\left[\frac J2\,\frac{M_t^2-4}{2}-\frac h8M_t\right]. \tag{5}$$

With two tetrahedra per site, a crystal made of tetrahedra with one value of $M$ has energy per site

$$\varepsilon(M)=\frac J2(M^2-4)-\frac h4M. \tag{6}$$

For $h\ge0$ negative $M$ is never better than positive $M$, and the candidates are

$$\varepsilon(0)=-2J,\qquad \varepsilon(2)=-\frac h2,\qquad \varepsilon(4)=6J-h.$$

The first two cross at $h=4J$, the last two at $h=12J$. No configuration can lie below the smallest of the three, because the sum (5) is at least the sum of its termwise minima. The bound is attained if all tetrahedra can be optimal together. They can: every tetrahedron has two corners in each of two adjacent planes, so L1$_0$ has $M=0$ throughout; it has one corner on each simple cubic sublattice, so L1$_2$ has $M=\pm2$ throughout. The minimum energy per site is therefore

- $-2J$ for $|h|\le4J$ (L1$_0$),
- $-|h|/2$ for $4J\le|h|\le12J$ (L1$_2$),
- $6J-|h|$ for $|h|\ge12J$ (pure crystal).

**Fixed composition.** Since $\sum_tM_t=8\sum s=8Nm$, the average of $M$ over the $2N$ tetrahedra is $4m$. At the allowed values $M=0,\pm2,\pm4$ the pair part of (6) equals the convex function

$$g(M)=J\max(|M|-2,\;3|M|-6),$$

as substitution shows: $-2J$, $0$, $6J$. The average of a convex function is at least its value at the average, so

$$e\ge g(4m)=J\max(4|m|-2,\;12|m|-6). \tag{7}$$

This contains (3). Every composition attains (7). For $0\le m\le\frac12$, fill two simple cubic sublattices with A and one with B, and occupy the fourth at will; then $M$ is 0 or 2, and $g$ is linear between these values. For $\frac12\le m\le1$, fill three sublattices with A and leave the fourth free. Negative $m$ follows by exchanging A and B.

The same constructions show what happens at the critical fields. At $|h|=4J$ and $|h|=12J$ two kinds of tetrahedron cost the same, so all $2^{N/4}$ occupations of the free sublattice are ground states, and the entropy per site is at least $\frac14k_B\ln2$. The smaller counts (4) hold strictly inside the field windows, where all tetrahedra must have the same $M$.

**Shifting planes.** Consider

$$s(x,y,z)=(-1)^x a_z,\qquad a_z=\pm1 \text{ chosen freely for each } z. \tag{8}$$

A neighbour step within a $z$ plane changes $x$ by one, so each plane is a checkerboard. A tetrahedron has one bond in each of two adjacent planes, hence one A and one B from each, and $M=0$ whatever the signs. Changing $a_z$ shifts one plane by a neighbour vector at no cost. Physically, an atom has two A and two B neighbours in each adjacent checkerboard, so the coupling between the planes cancels. This gives $2^L$ states.

For L1$_2$ with excess A, pure A planes alternate with checkerboards. Every tetrahedron has one B, so $M=2$. Shifting a pure plane changes nothing, and each of the $L/2$ checkerboards has two positions. With the choice of which planes are mixed, one axis gives $2\cdot2^{L/2}$ states.

**No others for $M=0$.** In a tetrahedron with two A and two B, the AA edge and the BB edge have no common corner, so they lie on opposite faces of the cube. The other four edges are unlike. Label the cube by the axis normal to the two faces with like edges. The next cube along that axis shares such a face and must have the same label. A label therefore extends along the whole line of cubes in its own direction.

Suppose all three labels occur: $x$ on the line with $(y,z)=(y_0,z_0)$, $y$ on the line with $(x,z)=(x_1,z_1)$, and $z$ on the line with $(x,y)=(x_2,y_2)$. Consider the cube $(x_1,y_2,z_0)$.

- Label $x$ would extend to $(x_2,y_2,z_0)$, which has label $z$.
- Label $y$ would extend to $(x_1,y_0,z_0)$, which has label $x$.
- Label $z$ would extend to $(x_1,y_2,z_1)$, which has label $y$.

No label is possible, so at least one axis is absent. All faces normal to it carry unlike edges, and all planes normal to it are checkerboards: the state is (8) or its analogue for another axis.

**No others for $M=2$.** Now each cube has one B corner. Let $p_x,p_y,p_z$ be the parities of that corner's coordinates. Go from a cube to the next one along $z$. If the B atom is on the shared face, both cubes have the same B. If not, the two B atoms are on the outer faces, whose heights differ by two. Either way $p_z$ is unchanged, so it depends only on the cube's $x$ and $y$. Likewise $p_x=p_x(y,z)$ and $p_y=p_y(x,z)$. Sites have even coordinate sum, so modulo 2

$$p_x(y,z)+p_y(x,z)+p_z(x,y)=0. \tag{9}$$

Setting $z=0$ gives $p_z=\alpha(x)+\beta(y)$, with $\alpha(x)=p_y(x,0)$ and $\beta(y)=p_x(y,0)$. Inserting this in (9) gives $p_x(y,z)+\beta(y)=p_y(x,z)+\alpha(x)$. The left side does not contain $x$ and the right side does not contain $y$, so both equal some $\gamma(z)$. Thus $p_x=\beta+\gamma$ and $p_y=\alpha+\gamma$.

Suppose $\gamma$ changes between two adjacent layers of cubes. Then $p_x$ differs between every cube and the one above it, so no such pair shares its B atom, and the plane between the layers contains no B. All B atoms of the lower layer lie on its bottom plane, $p_z$ is the same for all $x,y$, and $\alpha$ and $\beta$ are constants. By symmetry, at most one of $\alpha,\beta,\gamma$ varies. Let it be $\gamma$. Then $p_z$ is constant: B atoms occur on planes of one parity of $z$, and the others are pure A. Each cube has its B on its face in a mixed plane, so every bond in that plane is unlike and the plane is a checkerboard.

**The count.** For $M=0$ each axis gives a family of $2^L$ states. A state in the families of both $z$ and $x$ obeys $(-1)^xa_z=(-1)^yb_x$ with signs $b_x$. On the sites $(-1)^{x+y}=(-1)^z$, so $(-1)^za_z=b_x$. Every pair $(x,z)$ occurs, so both sides are constant and $s=\pm(-1)^y$. These two states are L1$_0$ with pure planes normal to $y$, so they are not in the $y$ family. Each pair of families shares two states, all three share none, and the union has $3\cdot2^L-3\cdot2$ members.

For $M=2$ each family has $2^{L/2+1}$ states. In a state belonging to two families the B atoms share the parity of two coordinates, hence of the third, and fill one simple cubic sublattice. These four perfect L1$_2$ states belong to all three families, so the union has $3\cdot2^{L/2+1}-3\cdot4+4$ members. This is (4).

## Second derivation: plane waves

**The bounds.** Expand the configuration in the $N$ orthonormal plane waves of the periodic box,

$$\hat s_{\mathbf k}=\frac1{\sqrt N}\sum_{\mathbf r}s(\mathbf r)e^{-i\mathbf k\cdot\mathbf r},\qquad \sum_{\mathbf k}|\hat s_{\mathbf k}|^2=\sum_{\mathbf r}s^2=N,\qquad \hat s_0=\sqrt N\,m.$$

The vectors $\mathbf k$ and $\mathbf k+(\pi,\pi,\pi)$ give the same wave on the sites and count once. Summing a plane wave over the twelve neighbours multiplies it by

$$\lambda(\mathbf k)=4(uv+vw+wu),\qquad u=\cos k_x,\;v=\cos k_y,\;w=\cos k_z,$$

since the four vectors $(\pm1,\pm1,0)$ give $4\cos k_x\cos k_y$, and similarly for the rest. A sum over all neighbours of all sites counts each bond twice, hence

$$\sum_{\rm nn}ss'=\frac12\sum_{\mathbf k}\lambda(\mathbf k)|\hat s_{\mathbf k}|^2. \tag{10}$$

The minimum of $\lambda$ follows from the identity

$$1+uv+vw+wu=\tfrac12\big[(1+u)(1+v)(1+w)+(1-u)(1-v)(1-w)\big].$$

When the right side is multiplied out, the odd terms cancel. Both products are non-negative, so $\lambda\ge-4$. Equality requires both to vanish: one cosine is $-1$, another is $+1$, and the third is free. The minimum lies on whole lines in $\mathbf k$ space.

The wave $\mathbf k=0$ has $\lambda=12$ and weight $Nm^2$; the others share the weight $N(1-m^2)$. So

$$e\ge\frac J2\left[12m^2-4(1-m^2)\right]=J(8m^2-2). \tag{11}$$

At $m=0$ this is $-2J$ and at $m=\pm\frac12$ it is $0$, which is (3).

**All states that attain them.** Equality in (11) means that, apart from $\mathbf k=0$, $s$ contains waves from the minimum lines alone. With $k_z$ free the waves are $(-1)^xe^{ik_zz}$, and they combine to $(-1)^xa(z)$ with an arbitrary real function $a$. The other axes follow cyclically:

$$s-m=(-1)^xa(z)+(-1)^yb(x)+(-1)^zc(y). \tag{12}$$

The left side takes at most two values, which differ by 2. Fix the parities of $x,y,z$. The signs in (12) are then fixed, and the three coordinates run independently. Suppose two of the terms varied. Changing the first alone would change $s$ by $\delta_1=\pm2$, and changing the second alone by $\delta_2=\pm2$. Among the four combinations one would then find both differences $\delta_1+\delta_2$ and $\delta_1-\delta_2$, and one of these has magnitude 4, which is impossible. So within a parity class at most one term varies.

Let $b$ be a function that varies among $x$ of one parity. That parity of $x$ occurs together with either parity of $z$ and either parity of $y$, so $a$ and $c$ depend on parity alone:

$$a(z)=a_0+a_1(-1)^z,\qquad c(y)=c_0+c_1(-1)^y.$$

If no function varies in this way, the same form holds. Now use $(-1)^{x+z}=(-1)^y$, $(-1)^{y+z}=(-1)^x$ and $(-1)^z=(-1)^{x+y}$ to collect terms:

$$s-m=(-1)^yB(x)+D(x), \tag{13}$$

$$B(x)=b(x)+a_1+c_0(-1)^x,\qquad D(x)=(a_0+c_1)(-1)^x.$$

At each $x$ both parities of $y$ occur, so $D+B$ and $D-B$ are both allowed values of $s-m$, and $D$ is half their sum.

For $m=0$ the allowed values are $\pm1$, so $D$ is $0$ or $\pm1$, with the same magnitude at every $x$. If $D=0$, then $B(x)=\pm1$ freely for each $x$: these are the $2^L$ stacked checkerboards normal to $x$. If $|D|=1$, then $B=0$ and $s=\pm(-1)^x$, which already belongs to the family (8).

For $m=\frac12$ the allowed values are $\frac12$ and $-\frac32$, so $D$ is $\frac12$, $-\frac12$ or $-\frac32$. Since $D$ changes sign from one plane to the next, $-\frac32$ would require $+\frac32$ and is excluded. Planes with $D=\frac12$ have $B=0$ and are pure A. Planes with $D=-\frac12$ have $B=\pm1$ freely and are checkerboards. These are the states found before, and the count of overlaps gives (4) again.

## What each derivation assumes

The results above need $J>0$, although (5) and (10) hold for either sign. For $J<0$ the smallest pair energy belongs to $M=\pm4$, so a pure crystal minimizes $H$, with $6J-|h|$ per site. At fixed composition A and B can approach this only by separating, at the cost of interfaces: at $m=0$ two slabs normal to a cubic axis have $8N/L$ unlike bonds and $e=J(6-16/L)$, which tends to $6J$ as $L$ grows.

The two bounds are closely related. Summing (1) over tetrahedra gives $\sum_{\rm nn}ss'=\frac14\sum_tM_t^2-2N$. If $M_t$ is treated as a continuous variable with mean $4m$, the mean of $M_t^2$ is at least $16m^2$, and the result is (11). The tetrahedron bound (7) also uses that $M_t$ is an even integer. It is stronger between the ordered compositions: for $0\le m\le\frac12$ the difference is

$$J(4m-2)-J(8m^2-2)=4Jm(1-2m)\ge0 .$$

The plane-wave bound consequently does not give the field windows. Minimizing $J(8m^2-2)-hm$ over $m$ gives $-2J-h^2/(32J)$ at $m=h/(16J)$, for $|h|\le16J$, where this $m$ lies in the allowed range. This is the true minimum at $h=0$ and $h=8J$, but at $h=4J$ it is $-2.5J$, while the true value is $-2J$.

In return, (10) holds for pair interactions of any range, with a different $\lambda(\mathbf k)$, although a configuration with $s=\pm1$ need not attain the resulting bound. The tetrahedron argument requires an energy that splits into tetrahedra, but that energy may contain three- and four-atom terms: one again minimizes each term and asks whether the optimal tetrahedra fit together.

## A model alloy

Let the bonds have energies $V_{AA}=-30$, $V_{BB}=-20$ and $V_{AB}=-27$ mHa, round values tied to no material. Writing $V_{ss'}=V_0+Jss'+K(s+s')$ gives $V_{AA}=V_0+J+2K$, $V_{BB}=V_0+J-2K$ and $V_{AB}=V_0-J$, so

$$J=\frac{V_{AA}+V_{BB}-2V_{AB}}4=\frac{-50+54}4=1\ \text{mHa},\qquad K=\frac{V_{AA}-V_{BB}}4=-2.5\ \text{mHa}.$$

Each site has twelve bonds, so the $K$ term sums to $12K\sum s$. It is linear in composition and cancels in the formation energy relative to pure A and pure B, which is $e-6J$ per site. L1$_0$ has $-2-6=-8$ mHa ($-0.218$ eV), and L1$_2$ has $0-6=-6$ mHa ($-0.163$ eV). Enumeration of all 65536 configurations of a 16-site periodic cell, directly from the bond energies, gives these minima. At $x_A=0.625$, where $m=\frac14$, it gives $-7$ mHa, as (7) requires; the plane-wave bound is $8m^2-2-6=-7.5$ mHa.

With chemical potentials, $-\mu_AN_A-\mu_BN_B$ contributes $-\frac12(\mu_A-\mu_B)\sum s$. Comparison with (2) gives $h=\frac12(\mu_A-\mu_B)-12K$, or $\mu_A-\mu_B=2h-60$ mHa. L1$_0$ is stable from $-68$ to $-52$ mHa, and A$_3$B in L1$_2$ from $-52$ to $-36$ mHa.

The enumerated cell has 4, 4 and 2 planes along the axes. With only two planes along one axis it lies outside the range $L\ge4$: the neighbours above and below a site coincide, so a site has eight distinct neighbours and four of its bonds count twice. Adding the families separately gives $2^4+2^4+2^2-6=30$ states for L1$_0$ and $2^3+2^3+2^2-8=12$ for L1$_2$, as found. At the edges of the windows there are 1010 and 133 states, above the lower bound $2^{16/4}=16$. These counts depend on the cell: they give $\ln W/N=0.43$ and $0.31$, while the box with $L=4$, $N=32$ has 45202 and 4649 states, or $0.33$ and $0.26$, still above $\frac14\ln2=0.17$. A constraint search in the box with $L=6$, $N=108$ finds 186 and 40 states, in agreement with (4). The entropies per site are $0.048\,k_B$ and $0.034\,k_B$. For large $L$ they vanish as $L^{-2}$, since $\ln W$ grows as $L$ and $N$ as $L^3$.

## What lifts the degeneracy

Longer-range coupling can remove the free shifts, although not every neighbour shell does. For fifth neighbours, at $(\pm3,\pm1,0)$ and the permutations, the steps into another $z$ plane change $x$ by an odd and by an even amount equally often. Their contributions cancel, and the states (8) stay degenerate. Second neighbours do split them. Add $J_2ss'$ for second neighbours, at $(\pm2,0,0)$ and the permutations. In (8) a step of two along $x$ or $y$ leaves $s$ unchanged, and a step along $z$ compares $a_z$ with $a_{z+2}$. With three second-neighbour bonds per site,

$$e=-2J+J_2\left(2+\overline{a_za_{z+2}}\right), \tag{14}$$

where the bar is the mean over planes. For $J_2<0$ the minimum has $a_{z+2}=a_z$. Then $a_z$ is constant or alternates, and $s=\pm(-1)^x$ or $\pm(-1)^y$: both are L1$_0$. For $J_2>0$ the minimum within the family has $a_{z+2}=-a_z$, which needs $L$ divisible by four and is a different stacking. With $J_2=\mp0.1$ mHa and eight planes, four of the 256 states are selected in each case, at $-2-0.3=-2.3$ mHa and $-2+0.1=-1.9$ mHa per site. Within the family, any $J_2<0$ thus reduces the $2^L$ states to four, and so does any $J_2>0$ when $L$ is divisible by four. When $L/2$ is odd and $J_2>0$, the even planes and the odd planes each form a ring of $L/2$ signs that cannot alternate all the way round. Each ring keeps one like pair, in one of $L/2$ positions and with either overall sign, so $L^2$ states remain. In every case the number no longer grows exponentially with $L$. The comparison is made among the states (8) only.

## Table of computed values

```
Pair energies AA, BB, AB: -30.0, -20.0, -27.0 mHa
Coupling J = 1.000 mHa, asymmetry K = -2.500 mHa
Box 4x4x4: 32 sites, 192 bonds, 64 tetrahedra
Tetrahedra per bond: 2, per site: 8
Enumerated configurations: 65536 for 16 sites
Lowest formation energy per site:
  x_A = 0.000: 0.000 mHa = 0.0000 eV
  x_A = 0.125: -3.000 mHa = -0.0816 eV
  x_A = 0.250: -6.000 mHa = -0.1633 eV
  x_A = 0.375: -7.000 mHa = -0.1905 eV
  x_A = 0.500: -8.000 mHa = -0.2177 eV
  x_A = 0.625: -7.000 mHa = -0.1905 eV
  x_A = 0.750: -6.000 mHa = -0.1633 eV
  x_A = 0.875: -3.000 mHa = -0.0816 eV
  x_A = 1.000: 0.000 mHa = 0.0000 eV
Phase edges in mu_A - mu_B:
  h/J = -12: -84.0 mHa, x_A 0.00 to 0.25, 133 states at edge
  h/J =  -4: -68.0 mHa, x_A 0.25 to 0.50, 1010 states at edge
  h/J =   4: -52.0 mHa, x_A 0.50 to 0.75, 1010 states at edge
  h/J =  12: -36.0 mHa, x_A 0.75 to 1.00, 133 states at edge
Inside the windows (16-site cell):
  L10, h/J = 0: x_A = 0.50, H/N = -2.000 mHa, 30 states
  L12, h/J = 8: x_A = 0.75, H/N = -4.000 mHa, 12 states
  L12, h/J = -8: x_A = 0.25, H/N = -4.000 mHa, 12 states
  pure A, h/J = 15: x_A = 1.00, H/N = -9.000 mHa, 1 states
Complete ground-state counts:
  box (4, 4, 4), N = 32: L10 42, L12 16; ln(W)/N = 0.1168, 0.0866
  box (4, 4, 6), N = 48: L10 90, L12 24; ln(W)/N = 0.0937, 0.0662
  box (6, 6, 6), N = 108: L10 186, L12 40; ln(W)/N = 0.0484, 0.0342
Eight-plane shifted family: 256 states, first-neighbour energy -2.000 to -2.000 mHa
  J2 = -0.1 mHa: 4 states selected, energy -2.300 mHa, highest -2.100 mHa
    a_z * a_(z+2) in selected states: +1
  J2 = +0.1 mHa: 4 states selected, energy -1.900 mHa, highest -1.700 mHa
    a_z * a_(z+2) in selected states: -1
```
